# Threshold correlation and mismatch of two gates sharing metal grains: test program

```python
# Result under test: two gates each average N equal patches of independent
# metal grains (standard deviation s) and share m grains. Then
#   correlation = m/N,  sd(V1 - V2) = s*sqrt(2*(N - m))/N.
# V1, V2: threshold voltages; p_high: probability of the high work function.
# Further parts size the effects that linear area averaging leaves out.
import itertools
import numpy as np
from scipy import constants as const
from scipy.fft import dctn, idctn
from scipy.stats import binom, norm

N, m = 20, 5
wf_high, wf_low, p_high = 4.6, 4.4, 0.6             # eV, eV, 1
length, height, width, eot = 20.0, 50.0, 8.0, 1.0   # nm
patch = 10.0                                        # nm
temperature = 300.0                                 # K
eps_si, eps_ox = 11.7, 3.9
trap_density = 1e11                                 # per cm2
vt = const.k * temperature / const.e                # V
rng = np.random.default_rng(12345)
assert round(2 * length * height / patch**2) == N


def pair_stats(v1, v2, prob=None):
    """sd of v1, correlation, sd of difference, sd of pair mean."""
    v1, v2 = np.ravel(v1), np.ravel(v2)
    q = np.full(v1.size, 1 / v1.size) if prob is None else np.ravel(prob)
    a, b = v1 - np.sum(q * v1), v2 - np.sum(q * v2)
    sa, sb = np.sqrt(np.sum(q * a * a)), np.sqrt(np.sum(q * b * b))
    return (sa, np.sum(q * a * b) / (sa * sb),
            np.sqrt(np.sum(q * (a - b)**2)),
            np.sqrt(np.sum(q * ((a + b) / 2)**2)))


# Derived formulas
s = (wf_high - wf_low) * np.sqrt(p_high * (1 - p_high))
sd_single = s / np.sqrt(N)
rho = m / N
sd_diff = s * np.sqrt(2 * (N - m)) / N
sd_mean = sd_single * np.sqrt((1 + rho) / 2)
sd_unshared = s * np.sqrt(2 / N)

# Exact joint distribution: own high grains i and j, shared high grains c
i, j, c = np.meshgrid(np.arange(N - m + 1), np.arange(N - m + 1),
                      np.arange(m + 1), indexing="ij")
prob = (binom.pmf(i, N - m, p_high) * binom.pmf(j, N - m, p_high)
        * binom.pmf(c, m, p_high))
k1, k2 = i + c, j + c


def linear_threshold(k):
    return (k * wf_high + (N - k) * wf_low) / N


exact = pair_stats(linear_threshold(k1), linear_threshold(k2), prob)
assert np.allclose(exact, (sd_single, rho, sd_diff, sd_mean), rtol=1e-9)

# The same law for a strongly skewed grain distribution (sampling error)
grains = rng.exponential(s, size=(200000, 2 * N - m))
skewed = pair_stats(grains[:, :N].mean(axis=1),
                    grains[:, N - m:].mean(axis=1))
assert abs(skewed[1] - rho) < 0.012
assert abs(skewed[2] / sd_diff - 1) < 0.012

# Unequal weights: covariance formula against a list of all grain states
w = np.array([0.4, 0.3, 0.2, 0.1, 0.0, 0.0])
v = np.array([0.0, 0.0, 0.5, 0.15, 0.25, 0.1])
states = np.array(list(itertools.product([0, 1], repeat=6)))
q = np.prod(np.where(states == 1, p_high, 1 - p_high), axis=1)
g = wf_low + (wf_high - wf_low) * states
listed = pair_stats(g @ w, g @ v, q)
assert np.isclose(listed[1], w @ v / np.sqrt((w @ w) * (v @ v)))
assert np.isclose(listed[2], s * np.sqrt(np.sum((w - v)**2)))

# Unequal areas: ten patches of 50 nm2 and ten of 150 nm2 in each gate;
# three small and two large ones are shared, with equal area in both gates
shared_area = np.array([50.0] * 3 + [150.0] * 2)
own_area = np.array([50.0] * 7 + [150.0] * 8)
total = shared_area.sum() + own_area.sum()
area_rho = np.sum(shared_area**2) / (np.sum(shared_area**2)
                                     + np.sum(own_area**2))
area_diff = s * np.sqrt(2 * np.sum(own_area**2)) / total


# Isolated patches conducting in parallel below threshold
def parallel_threshold(k):
    current = (k * np.exp(-(wf_high - wf_low) / vt) + (N - k)) / N
    return wf_low - vt * np.log(current)


parallel = pair_stats(parallel_threshold(k1), parallel_threshold(k2), prob)


# Mid-fin response to a gate pattern of wavenumber k (1/nm)
def response(k):
    x = k * width / 2
    return 1 / (np.cosh(x) + eps_si * k * eot / eps_ox * np.sinh(x))


def response_by_differences(k, n=401):
    h = width / (n - 1)
    r = eps_ox / (eps_si * eot)
    a = np.diag(np.full(n, -2 / h - k * k * h))
    a += np.diag(np.full(n - 1, 1 / h), 1) + np.diag(np.full(n - 1, 1 / h), -1)
    a[0, 0] = a[-1, -1] = -1 / h - r - k * k * h / 2
    b = np.zeros(n)
    b[0] = b[-1] = -r
    return np.linalg.solve(a, b)[n // 2]


k_test = np.pi / patch
for k in (0.1, k_test, 0.6):
    assert abs(response(k) / response_by_differences(k) - 1) < 1e-3

# Sampled fins: axes are sample, position along channel, position in height
samples, cell = 20000, 2.0
nx, nz = round(length / patch), round(height / patch)
rep = round(patch / cell)


def draw_wall():
    high = rng.random((samples, nx, nz)) < p_high
    return np.where(high, wf_high, wf_low)


outer1, outer2, face1, face2 = (draw_wall() for _ in range(4))
shared = np.add.outer(np.arange(nx), np.arange(nz)) % 2 == 0
assert shared.sum() == m
face2[:, shared] = face1[:, shared]
gate1, gate2 = (outer1 + face1) / 2, (outer2 + face2) / 2


def local_threshold(gate, smooth):
    field = np.repeat(np.repeat(gate, rep, axis=1), rep, axis=2)
    if not smooth:
        return field
    kx = np.pi * np.arange(nx * rep) / length
    kz = np.pi * np.arange(nz * rep) / height
    factor = response(np.hypot(kx[:, None], kz[None, :]))
    modes = dctn(field, axes=(1, 2), norm="ortho")
    return idctn(modes * factor, axes=(1, 2), norm="ortho")


def fin_threshold(local, thermal):
    # sections in series along the channel, strips in parallel over height
    ref = local.mean()
    resistance = np.exp((local - ref) / thermal).mean(axis=1)
    return ref - thermal * np.log((1 / resistance).mean(axis=1))


smooth1, smooth2 = (local_threshold(x, True) for x in (gate1, gate2))
rough1, rough2 = (local_threshold(x, False) for x in (gate1, gate2))
fin_smooth = pair_stats(fin_threshold(smooth1, vt), fin_threshold(smooth2, vt))
fin_rough = pair_stats(fin_threshold(rough1, vt), fin_threshold(rough2, vt))
# For a very large thermal voltage the network must average linearly
limit = fin_threshold(smooth1, 1000.0)
assert np.max(np.abs(limit - gate1.mean(axis=(1, 2)))) < 1e-4
sampled = pair_stats(gate1.mean(axis=(1, 2)), gate2.mean(axis=(1, 2)))
assert abs(sampled[2] / sd_diff - 1) < 0.03          # sampling error
local_rough = np.sqrt(np.mean(rough1.var(axis=(1, 2))))
local_smooth = np.sqrt(np.mean(smooth1.var(axis=(1, 2))))

# Random interface charge, Poisson number on both sidewalls
area = 2 * length * height * 1e-18                   # m2
cap = const.epsilon_0 * eps_ox / (eot * 1e-9) * area
charges = trap_density * 1e4 * area
trap_step = const.e / cap
trap_diff = trap_step * np.sqrt(2 * charges)
with_traps = np.hypot(sd_diff, trap_diff)

# Tail: the mismatch moves in steps of (high - low)/N
step = (wf_high - wf_low) / N
tail_exact = prob[np.abs(k1 - k2) >= 6].sum()
tail_gauss = 2 * norm.sf(5.5 * step / sd_diff)


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("High work function", wf_high, "eV", 1)
show("Low work function", wf_low, "eV", 1)
show("Probability of high value", p_high)
show("Patches per gate", N, "", 0)
show("Shared grains", m, "", 0)
show("Gate length", length, "nm", 0)
show("Fin height", height, "nm", 0)
show("Fin width", width, "nm", 0)
show("Equivalent oxide thickness", eot, "nm", 1)
show("Patch edge", patch, "nm", 0)
show("Relative permittivity, silicon", eps_si, "", 1)
show("Relative permittivity, oxide", eps_ox, "", 1)
show("Temperature", temperature, "K", 0)
show("Thermal voltage kT/e", 1e3 * vt, "mV")
show("Grain standard deviation s", 1e3 * s, "mV")
show("Single threshold sd", 1e3 * sd_single, "mV")
show("Correlation, formula", rho, "", 4)
show("Correlation, exact enumeration", exact[1], "", 4)
show("Mismatch sd, formula", 1e3 * sd_diff, "mV")
show("Mismatch sd, exact enumeration", 1e3 * exact[2], "mV")
show("Mismatch sd with s rounded to 98 mV",
     98 * np.sqrt(2 * (N - m)) / N, "mV")
show("Mismatch sd without sharing", 1e3 * sd_unshared, "mV")
show("Sd of the pair mean", 1e3 * sd_mean, "mV")
show("Skewed grains, sampled correlation", skewed[1], "", 3)
show("Skewed grains, sampled mismatch sd", 1e3 * skewed[2], "mV", 1)
show("Unequal areas, correlation", area_rho, "", 3)
show("Unequal areas, mismatch sd", 1e3 * area_diff, "mV", 1)
show("Isolated parallel patches, correlation", parallel[1], "", 3)
show("Isolated parallel patches, mismatch sd", 1e3 * parallel[2], "mV", 1)
show("Mid-fin response at 20 nm period", response(k_test), "", 3)
show("Local sd in fin, wall average only", 1e3 * local_rough, "mV", 1)
show("Local sd in fin, after smoothing", 1e3 * local_smooth, "mV", 1)
show("Fin without smoothing, correlation", fin_rough[1], "", 2)
show("Fin without smoothing, mismatch sd", 1e3 * fin_rough[2], "mV", 1)
show("Fin with smoothing, correlation", fin_smooth[1], "", 2)
show("Fin with smoothing, mismatch sd", 1e3 * fin_smooth[2], "mV", 1)
print(f"Interface charge density: {trap_density:.0e} per cm2")
show("Mean number of interface charges", charges, "", 1)
show("Threshold shift per charge", 1e3 * trap_step, "mV")
show("Interface charge mismatch sd", 1e3 * trap_diff, "mV", 1)
show("Mismatch sd with interface charge", 1e3 * with_traps, "mV", 1)
show("Mismatch step", 1e3 * step, "mV", 1)
show("Probability of |V1-V2| >= 60 mV, exact", tail_exact, "", 4)
show("Same, Gaussian beyond 55 mV", tail_gauss, "", 4)
print("OK")
```

Running it gives:

```
High work function: 4.6 eV
Low work function: 4.4 eV
Probability of high value: 0.60
Patches per gate: 20
Shared grains: 5
Gate length: 20 nm
Fin height: 50 nm
Fin width: 8 nm
Equivalent oxide thickness: 1.0 nm
Patch edge: 10 nm
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Temperature: 300 K
Thermal voltage kT/e: 25.85 mV
Grain standard deviation s: 97.98 mV
Single threshold sd: 21.91 mV
Correlation, formula: 0.2500
Correlation, exact enumeration: 0.2500
Mismatch sd, formula: 26.83 mV
Mismatch sd, exact enumeration: 26.83 mV
Mismatch sd with s rounded to 98 mV: 26.84 mV
Mismatch sd without sharing: 30.98 mV
Sd of the pair mean: 17.32 mV
Skewed grains, sampled correlation: 0.250
Skewed grains, sampled mismatch sd: 26.8 mV
Unequal areas, correlation: 0.210
Unequal areas, mismatch sd: 30.8 mV
Isolated parallel patches, correlation: 0.237
Isolated parallel patches, mismatch sd: 9.7 mV
Mid-fin response at 20 nm period: 0.292
Local sd in fin, wall average only: 65.6 mV
Local sd in fin, after smoothing: 36.2 mV
Fin without smoothing, correlation: 0.13
Fin without smoothing, mismatch sd: 45.4 mV
Fin with smoothing, correlation: 0.20
Fin with smoothing, mismatch sd: 33.2 mV
Interface charge density: 1e+11 per cm2
Mean number of interface charges: 2.0
Threshold shift per charge: 2.32 mV
Interface charge mismatch sd: 4.6 mV
Mismatch sd with interface charge: 27.2 mV
Mismatch step: 10.0 mV
Probability of |V1-V2| >= 60 mV, exact: 0.0386
Same, Gaussian beyond 55 mV: 0.0404
OK
```
